**One-loop flow of a uniaxial dipolar ferroelectric in three dimensions**

The program tests χ = (C/ΔT)(1 + 3w₀l*)^(1/3), where C is the Curie constant, ΔT the distance above the transition, w₀ the dimensionless quartic coupling at the cutoff, and l* the logarithm of the scale at which the flow stops. It asserts that the dipolar kernel agrees with a finite-difference Poisson solution, and that the loop coefficients 1/2 and −3/2 follow from a complete integral over one fast mode. With the full angular propagator, the slope of the bubble integral ∫G² against the logarithm of length varies as length to the power 0.5, 0 and −0.5 in 2.5, 3 and 3.5 dimensions; without dipoles the power is 1 in three dimensions. The nonlinear one-loop flow gives a logarithmic exponent of 0.3255 between t = 10⁻⁸⁰ and 10⁻¹⁶⁰, asserted to lie within 0.01 of 1/3. For rough parameters in the regime of lead germanate, w₀ = 0.148, and the logarithmic factor rises from 1.08 at 10 K to 1.42 at 0.01 K above the transition. The nonlinear flow gives 1.08 and 1.28 at the same temperatures, and the program asserts that the relative difference stays below w₀. The output also sizes corrections from the full kernel, strain, carriers, quantum statistics and a static bias field.

## Verification by program

```python
"""
Uniaxial ferroelectric with dipolar forces: one-loop flow in three dimensions.
Result under test: chi = (C/dT) * (1 + 3 w0 l)^(1/3), l ~ (1/2) ln(1/t),
so that chi ~ t^-1 [ln(1/t)]^(1/3) asymptotically.
Symbols: inverse propagator r + p^2 + g^2 qz^2/p^2, p = wavevector across z;
quartic term u phi^4/4!; w = u/(16 pi g); l = log of the length scale;
t = distance of r from its critical value, in units of cutoff squared;
R = inverse susceptibility in the same units as t.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve

pi = np.pi


# ---- Depolarising kernel against a finite-difference Poisson solution ----
def poisson_energy(n, mx, mz, eps_x, eps_z):
    """Mean field energy (eps0 = 1) of P_z = cos(q.r) in a periodic unit box."""
    h = 1.0 / n
    shift = sp.diags([np.ones(n - 1), [1.0]], [1, -(n - 1)])
    diff = (shift - sp.identity(n)) / h
    fx = sp.kron(diff, sp.identity(n)).tocsr()
    fz = sp.kron(sp.identity(n), diff).tocsr()
    x, z = np.meshgrid(np.arange(n) * h, (np.arange(n) + 0.5) * h,
                       indexing="ij")
    pol = np.cos(2 * pi * (mx * x + mz * z)).ravel()
    matrix = (eps_x * fx.T @ fx + eps_z * fz.T @ fz).tocsc()
    source = fz.T @ pol
    potential = np.zeros(n * n)
    potential[1:] = spsolve(matrix[1:, 1:], source[1:])
    return 0.5 * np.mean(eps_x * (fx @ potential) ** 2
                         + eps_z * (fz @ potential) ** 2)


energy_grid = poisson_energy(64, 1, 2, 3.0, 1.5)
energy_kernel = 0.25 * 2**2 / (1.5 * 2**2 + 3.0 * 1**2)
assert abs(energy_grid / energy_kernel - 1) < 0.01  # grid error ~ (q h)^2

# ---- Loop combinatorics from a complete integral over one fast mode ----
# Field = s + sqrt(2) f cos(kx); its fourth power is averaged over x.
u_test, stiff = 1e-3, 1.3
f_grid = np.linspace(-12, 12, 4001)
x_period = 2 * pi * np.arange(16) / 16


def fast_free_energy(s):
    field = s + np.sqrt(2) * f_grid[:, None] * np.cos(x_period)[None, :]
    quartic = np.mean(field**4, axis=1) - s**4
    weight = np.exp(-0.5 * stiff * f_grid**2 - u_test / 24 * quartic)
    return -np.log(np.sum(weight) * (f_grid[1] - f_grid[0]))


v0, v1, v2 = [fast_free_energy(s) for s in (0.0, 1.0, 2.0)]
fourth_derivative = 2 * v2 - 8 * v1 + 6 * v0
second_derivative = 2 * (v1 - v0) - fourth_derivative / 12
mass_coeff = second_derivative * stiff / u_test
coupling_coeff = fourth_derivative * stiff**2 / u_test**2
# remaining differences are of relative order u_test
assert abs(mass_coeff - 0.5) < 0.005
assert abs(coupling_coeff + 1.5) < 0.015

# ---- Integrals over qz at finite r ----
r_t, p_t, g_t = 0.7, 0.9, 1.6
for power, closed in (
        (1, p_t / (2 * g_t * np.sqrt(r_t + p_t**2))),
        (2, p_t / (4 * g_t * (r_t + p_t**2) ** 1.5))):
    value = quad(lambda q: (r_t + p_t**2 + (g_t * q / p_t) ** 2) ** (-power),
                 -np.inf, np.inf)[0] / (2 * pi)
    assert abs(value / closed - 1) < 1e-6


# ---- Marginal dimension from the full angular propagator ----
def bubble_log_slope(r, d, g):
    """d(integral of G^2)/d ln(r^-1/2), G = 1/(r + q^2 + g^2 cos^2 theta)."""
    nodes, weights = np.polynomial.legendre.leggauss(300)
    x = -12 + 37 * (nodes + 1) / 2
    q = np.sqrt(r) * np.exp(x)
    scale = np.sqrt(r) / g if g > 0 else 1.0
    y_max = np.arcsinh(pi / 2 / scale)
    y = y_max * (nodes + 1) / 2
    latitude = scale * np.sinh(y)
    angular = (2 * scale * np.cosh(y) * np.cos(latitude) ** (d - 2)
               * weights * y_max / 2)
    radial = q**d * weights * 37 / 2
    prop = 1 / (r + q[:, None] ** 2 + (g * np.sin(latitude))[None, :] ** 2)
    area = 2 * pi ** ((d - 1) / 2) / gamma((d - 1) / 2)
    return area / (2 * pi) ** d * 4 * r * (radial @ prop**3 @ angular)


def infrared_power(d, g):
    """Power of length with which the bubble slope grows."""
    a, b = bubble_log_slope(1e-8, d, g), bubble_log_slope(1e-10, d, g)
    return np.log(b / a) / np.log(10.0)


powers = {d: infrared_power(d, 1.7) for d in (2.5, 3.0, 3.5)}
for d, power in powers.items():
    assert abs(power - (3 - d)) < 0.01
power_no_dipoles = infrared_power(3.0, 0.0)
assert abs(power_no_dipoles - 1) < 0.01
slope_ratio = bubble_log_slope(1e-10, 3.0, 1.7) * 8 * pi * 1.7
assert abs(slope_ratio - 1) < 0.002

# ---- Rough parameters in the regime of lead germanate ----
kB, eps0, e_charge = const.k, const.epsilon_0, const.e
T_c, curie, T_room = 450.0, 1.0e4, 300.0
P_room, xi_bare, eps_perp, eps_z = 0.05, 0.5e-9, 20.0, 10.0
cutoff = 0.5e9
alpha0 = 1 / (eps0 * curie)
beta = alpha0 * (T_c - T_room) / P_room**2
kappa = alpha0 * T_c * xi_bare**2
g = 1 / np.sqrt(eps0 * eps_perp * kappa)
u0 = 6 * beta * kB * T_c / kappa**2
w0 = u0 / (16 * pi * g)
T_scale = kappa * cutoff**2 / alpha0

# ---- Critical line of the full nonlinear flow (stable when run backward) ----
w_end = w0 / (1 + 3 * w0 * 240)


def backward(s, state):
    r, w = state
    return [-(2 * r + 2 * w / np.sqrt(1 + r)), 3 * w**2 / (1 + r) ** 1.5]


def reach_w0(s, state):
    return state[1] - w0


reach_w0.terminal = True
line = solve_ivp(backward, (0, 400), [-w_end, w_end], method="DOP853",
                 rtol=1e-10, atol=1e-13, events=reach_w0, dense_output=True,
                 max_step=1.0)
assert len(line.t_events[0]) == 1
s_start = line.t_events[0][0]
r_crit = line.y_events[0][0][0]


def inverse_chi_over_t(t0):
    """R/t0 from the full flow, following scaled deviations from criticality."""
    l_end = 0.5 * np.log(1e6 / t0)
    assert l_end < s_start - 20

    def forward(l, state):
        dev_r, dev_w = state
        rc, wc = line.sol(s_start - l)
        growth = t0 * np.exp(2 * l)
        v = dev_w * growth
        log_ratio = np.log1p(dev_r * growth / (1 + rc))
        root = (1 + rc) ** -0.5
        d_mass = (wc * root * np.expm1(-0.5 * log_ratio) / growth
                  + dev_w * root * np.exp(-0.5 * log_ratio))
        d_coup = (wc**2 * root**3 * np.expm1(-1.5 * log_ratio) / growth
                  + dev_w * (2 * wc + v) * root**3 * np.exp(-1.5 * log_ratio))
        return [2 * d_mass, -2 * dev_w - 3 * d_coup]

    out = solve_ivp(forward, (0, l_end), [1.0, 0.0], method="DOP853",
                    rtol=1e-9, atol=1e-12, max_step=1.0)
    assert out.success
    rc_end = line.sol(s_start - l_end)[0]
    return out.y[0, -1] + rc_end * np.exp(-2 * l_end) / t0


log_factor, log_argument = [], []
for t_tiny in (1e-80, 1e-160):
    ratio = inverse_chi_over_t(t_tiny)
    log_factor.append(-np.log(ratio))
    log_argument.append(np.log(1 - 1.5 * w0 * np.log(ratio * t_tiny)))
exponent = np.diff(log_factor)[0] / np.diff(log_argument)[0]
# slowly vanishing log-log terms remain even at these values of t
assert abs(exponent - 1 / 3) < 0.01


# ---- Worked example ----
def stopping_scale(t0):
    return brentq(lambda l: 2 * l + np.log(t0)
                  - np.log(1 + 3 * w0 * l) / 3, 0, 500)


rows = []
for dT in (10.0, 1.0, 0.1, 0.01):
    t0 = dT / T_scale
    l_stop = stopping_scale(t0)
    factor = (1 + 3 * w0 * l_stop) ** (1 / 3)
    factor_flow = 1 / inverse_chi_over_t(t0)
    # omitted terms are of relative order w0
    assert abs(factor_flow / factor - 1) < w0
    xi = np.exp(l_stop) / cutoff
    rows.append((dT, t0, l_stop, factor, factor_flow, curie / dT * factor,
                 w0 / (1 + 3 * w0 * l_stop), xi, g * xi**2))
l_cross = 1 / (3 * w0)
dT_cross = T_scale * np.exp(-2 * l_cross) * 2 ** (1 / 3)


# ---- Size of neglected effects ----
def full_shell_ratio(p):
    """Full kernel, z-gradient and zone edge (1 nm cell) over the simple loop."""
    gn = g * 1e-9

    def squared(q):
        inverse = (p**2 + q**2
                   + gn**2 * q**2 / (p**2 + eps_z / eps_perp * q**2))
        return inverse**-2
    width = p**2 / gn
    edges = [0, width, 5 * width, 30 * width, pi]
    edges = sorted(min(edge, pi) for edge in edges)
    total = sum(quad(squared, a, b)[0]
                for a, b in zip(edges[:-1], edges[1:]) if b > a)
    return total / pi * 4 * gn * p**2


shell_cut = full_shell_ratio(cutoff * 1e-9)
shell_low = full_shell_ratio(cutoff * 1e-10)
assert abs(shell_cut - 1) < 0.15
assert abs(shell_low - 1) < 0.01

strain, modulus = 1e-3, 70e9
elastic_share = 2 * modulus * (strain / P_room**2) ** 2 / beta
carriers = 1e19
debye = np.sqrt(eps0 * eps_perp * kB * T_c / (carriers * e_charge**2))
screening = (rows[-1][7] / debye) ** 2
mode_frequency = 1e12
quantum = (const.h * mode_frequency / (kB * T_c)) ** 2 / 12


def probe_field(row):
    """Field (V/m) that lowers the differential susceptibility by 1 percent."""
    stiffness = 1 / (eps0 * row[5])
    beta_ren = beta * row[6] / w0
    return np.sqrt(0.01 * stiffness**3 / (3 * beta_ren))


print(f"Poisson grid energy / kernel energy: {energy_grid/energy_kernel:.4f}")
print(f"Loop coefficients, mass and coupling: {mass_coeff:.4f}, "
      f"{coupling_coeff:.4f}")
for d, power in powers.items():
    print(f"Infrared power of bubble log slope, d = {d}: {power:.4f}")
print(f"Same without dipoles, d = 3: {power_no_dipoles:.4f}")
print(f"Bubble log slope times 8 pi g, d = 3: {slope_ratio:.5f}")
print(f"Log exponent, full flow, t = 1e-80 to 1e-160: {exponent:.4f}")
print(f"Inputs (rough): Tc = {T_c:.0f} K, Curie constant = {curie:.0f} K")
print(f"  P at {T_room:.0f} K = {P_room*100:.1f} uC/cm2, "
      f"bare length = {xi_bare*1e9:.2f} nm")
print(f"  eps_perp = {eps_perp:.0f}, eps_z = {eps_z:.0f}, "
      f"cutoff = {cutoff*1e-9:.2f} 1/nm")
print(f"alpha0 = {alpha0:.3e} J m/(C2 K)")
print(f"beta = {beta:.3e} J m5/C4")
print(f"kappa = {kappa:.3e} J m3/C2")
print(f"g = {g*1e-9:.3f} 1/nm, u0 = {u0*1e-9:.3f} 1/nm")
print(f"w0 = {w0:.4f}, temperature scale = {T_scale:.2f} K")
print(f"Critical r (cutoff units) = {r_crit:.4f}, "
      f"T0 - Tc = {-r_crit*T_scale:.2f} K")
print(f"3 w0 l = 1 at l = {l_cross:.3f}, T - Tc = {dT_cross:.3f} K")
for dT, t0, l_stop, fac, fac_flow, eps_r, w, xi, xi_z in rows:
    print(f"T - Tc = {dT:g} K: t0 = {t0:.3e}, l* = {l_stop:.3f}, "
          f"w(l*) = {w:.4f}")
    print(f"  log factor: formula {fac:.3f}, full flow {fac_flow:.3f}")
    print(f"  susceptibility (formula) = {eps_r:.4g}")
    print(f"  lengths: across {xi*1e9:.2f} nm, along {xi_z*1e6:.4g} um")
print(f"Factor gain 10 K to 0.01 K: formula {rows[-1][3]/rows[0][3]:.3f}, "
      f"full flow {rows[-1][4]/rows[0][4]:.3f}")
print(f"Full / simple loop at cutoff: {shell_cut:.4f}, "
      f"at cutoff/10: {shell_low:.4f}")
print(f"Rough strain {strain:.0e}, modulus {modulus*1e-9:.0f} GPa: "
      f"elastic share of beta = {elastic_share:.4f}")
print(f"Rough carriers {carriers*1e-6:.0e} 1/cm3: Debye length = "
      f"{debye*1e9:.0f} nm")
print(f"  (length across / Debye length)^2 at 0.01 K = {screening:.2e}")
print(f"Rough mode {mode_frequency*1e-12:.0f} THz: "
      f"quantum correction = {quantum:.2e}")
print(f"Static field for 1% drop in dP/dE: {probe_field(rows[1])/100:.3g} V/cm "
      f"at 1 K, {probe_field(rows[-1])/100:.3g} V/cm at 0.01 K")
print("all assertions hold")
```

Running it gives:

```
Poisson grid energy / kernel energy: 0.9992
Loop coefficients, mass and coupling: 0.4998, -1.4961
Infrared power of bubble log slope, d = 2.5: 0.5000
Infrared power of bubble log slope, d = 3.0: 0.0000
Infrared power of bubble log slope, d = 3.5: -0.5000
Same without dipoles, d = 3: 1.0000
Bubble log slope times 8 pi g, d = 3: 1.00000
Log exponent, full flow, t = 1e-80 to 1e-160: 0.3255
Inputs (rough): Tc = 450 K, Curie constant = 10000 K
  P at 300 K = 5.0 uC/cm2, bare length = 0.50 nm
  eps_perp = 20, eps_z = 10, cutoff = 0.50 1/nm
alpha0 = 1.129e+07 J m/(C2 K)
beta = 6.776e+11 J m5/C4
kappa = 1.271e-09 J m3/C2
g = 2.108 1/nm, u0 = 15.647 1/nm
w0 = 0.1477, temperature scale = 28.12 K
Critical r (cutoff units) = -0.1280, T0 - Tc = 3.60 K
3 w0 l = 1 at l = 2.257, T - Tc = 0.388 K
T - Tc = 10 K: t0 = 3.556e-01, l* = 0.554, w(l*) = 0.1186
  log factor: formula 1.076, full flow 1.085
  susceptibility (formula) = 1076
  lengths: across 3.48 nm, along 0.02552 um
T - Tc = 1 K: t0 = 3.556e-02, l* = 1.765, w(l*) = 0.0829
  log factor: formula 1.212, full flow 1.156
  susceptibility (formula) = 1.212e+04
  lengths: across 11.68 nm, along 0.2875 um
T - Tc = 0.1 K: t0 = 3.556e-03, l* = 2.959, w(l*) = 0.0639
  log factor: formula 1.322, full flow 1.221
  susceptibility (formula) = 1.322e+05
  lengths: across 38.57 nm, along 3.136 um
T - Tc = 0.01 K: t0 = 3.556e-04, l* = 4.145, w(l*) = 0.0521
  log factor: formula 1.415, full flow 1.282
  susceptibility (formula) = 1.415e+06
  lengths: across 126.19 nm, along 33.57 um
Factor gain 10 K to 0.01 K: formula 1.316, full flow 1.182
Full / simple loop at cutoff: 1.0159, at cutoff/10: 1.0003
Rough strain 1e-03, modulus 70 GPa: elastic share of beta = 0.0331
Rough carriers 1e+13 1/cm3: Debye length = 2070 nm
  (length across / Debye length)^2 at 0.01 K = 3.72e-03
Rough mode 1 THz: quantum correction = 9.48e-04
Static field for 1% drop in dP/dE: 26.6 V/cm at 1 K, 0.0266 V/cm at 0.01 K
all assertions hold
```
